# Why a one-line quartic fit fails for interstitial oxygen in silicon: test program

```python
"""
Result under test: oxygen moving in a plane in V(r) = A r^2 + B r^4.
With A = 0 the ratio of the l=1->2 and l=0->1 transition energies is a pure
number, so a fit to the first line predicts the second. With A free, two lines
fix A and B, and the l=2->3 line is predicted.

Symbols: m moving mass, s = (hbar^2/(m B))^(1/6) length unit,
W = hbar^2/(m s^2) energy unit, x = r/s, kappa = -A s^2/W.
Scaled Hamiltonian: h = -laplacian/2 - kappa x^2 + x^4.
Radial levels come from an oscillator basis; the independent check is a
two-dimensional Cartesian sinc grid that does not use angular momentum.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jn_zeros

EV_PER_CM = const.h * const.c * 100 / const.e
KB_EV = const.k / const.e
LINE1_CM, LINE2_CM = 29.3, 37.8          # measured lines given as input
MASS_O16, MASS_O18, MASS_SI = 15.995, 17.999, 28.086   # atomic mass units
line1, line2 = LINE1_CM * EV_PER_CM, LINE2_CM * EV_PER_CM


def hbar2_over_m(mass_u):
    """hbar^2/m in eV angstrom^2."""
    return const.hbar**2 / (mass_u * const.atomic_mass * const.e) * 1e20


def radial(l, coeffs, size=60, freq=4.0):
    """Levels, vectors and x^2 matrix; coeffs maps power of x^2 to factor."""
    n = np.arange(size + 3)
    ladder = 2 * n + l + 1
    off = -np.sqrt(n[1:] * (n[1:] + l)) / freq
    x2 = np.diag(ladder / freq) + np.diag(off, 1) + np.diag(off, -1)
    ham = np.diag(freq * ladder) - 0.5 * freq**2 * x2
    for power, factor in coeffs.items():
        ham = ham + factor * np.linalg.matrix_power(x2, power)
    values, vectors = np.linalg.eigh(ham[:size, :size])
    return values, vectors, x2


def well(kappa, wall=2):
    """Central hump -kappa x^2 with wall x^(2*wall)."""
    return {1: -kappa, wall: 1.0}


def gaps(coeffs, **options):
    """Scaled gaps 0->1, 1->2, 2->3 between lowest states of each l."""
    return np.diff([radial(l, coeffs, **options)[0][0] for l in range(4)])


def fit_kappa(ratio, wall=2):
    def mismatch(kappa):
        g = gaps(well(kappa, wall))
        return g[1] / g[0] - ratio
    return brentq(mismatch, 0.0, 5.0, xtol=1e-12)


def grid_solve(kinetic, potential, half_width, count=35):
    """Cartesian sinc grid for -kinetic*laplacian + potential(X, Y)."""
    points = np.linspace(-half_width, half_width, count)
    step = points[1] - points[0]
    d = np.subtract.outer(np.arange(count), np.arange(count))
    safe = np.where(d == 0, 1, d)
    t = np.where(d == 0, np.pi**2 / 3, 2.0 * (1 - 2 * (d % 2)) / safe**2)
    t = t * kinetic / step**2
    X, Y = [a.ravel() for a in np.meshgrid(points, points, indexing="ij")]
    one = np.eye(count)
    ham = np.kron(t, one) + np.kron(one, t) + np.diag(potential(X, Y))
    values, vectors = eigh(ham, subset_by_index=[0, 19])
    return values, vectors, X, Y


def level_like(solution, trial, scale=1.0):
    """Lowest grid level that overlaps trial(z)*exp(-|z|^2)."""
    values, vectors, X, Y = solution
    z = (X + 1j * Y) / scale
    f = trial(z) * np.exp(-np.abs(z)**2)
    overlap = np.abs((f / np.linalg.norm(f)) @ vectors)
    assert overlap.max() > 0.3
    return values[np.argmax(overlap > 0.3)]


def grid_gaps(solution, scale=1.0):
    trials = [lambda z, l=l: (z**l).real for l in range(4)]
    return np.diff([level_like(solution, f, scale) for f in trials])


def show(label, energy):
    print(f"{label}: {energy:.6f} eV = {energy / EV_PER_CM:.2f} cm-1")


# Pure quartic and two-line fit
ratio_measured = line2 / line1
g_pure = gaps(well(0.0))
line2_pure = line1 * g_pure[1] / g_pure[0]
kappa = fit_kappa(ratio_measured)
g_fit = gaps(well(kappa))
W = line1 / g_fit[0]
line3 = W * g_fit[2]

# Basis convergence
for k in (0.0, kappa):
    assert np.allclose(gaps(well(k)), gaps(well(k), size=45, freq=3.0),
                       atol=1e-8)

# Cartesian grid against radial levels, including degeneracies
for k in (0.0, kappa):
    sol = grid_solve(0.5, lambda X, Y: -k * (X**2 + Y**2)
                     + (X**2 + Y**2)**2, 3.8)
    expected = []
    for l in range(8):
        expected += list(radial(l, well(k))[0][:6]) * (1 if l == 0 else 2)
    assert np.allclose(sol[0][:12], np.sort(expected)[:12], atol=1e-5)
    assert np.allclose(grid_gaps(sol), gaps(well(k)), atol=1e-5)
grid_fit = sol

# Ratio limits and a single crossing of the measured ratio
scan = np.linspace(-20, 15, 71)
ratios = np.array([g[1] / g[0] for g in (gaps(well(k)) for k in scan)])
assert np.count_nonzero(np.diff(np.sign(ratios - ratio_measured))) == 1
assert abs(ratios[0] - 1) < 0.03 and abs(ratios[-1] - 3) < 0.05

# Ground state: mean-square radius and place of the density maximum
mean_x2 = []
for l in range(3):
    _, vec, x2 = radial(l, well(kappa))
    mean_x2.append(vec[:, 0] @ x2[:60, :60] @ vec[:, 0])
values, vectors, X, Y = grid_fit
assert abs(np.sum(vectors[:, 0]**2 * (X**2 + Y**2)) - mean_x2[0]) < 1e-5
E0 = radial(0, well(kappa))[0][0]
assert E0 > 0
assert np.argmax(np.abs(vectors[:, 0])) == len(X) // 2


def physical(mass_u, k, unit):
    s = np.sqrt(hbar2_over_m(mass_u) / unit)
    return s, -k * unit / s**2, unit / s**4


def isotope_line(mass_ratio):
    k_new = kappa * mass_ratio**(1 / 3)
    return W * mass_ratio**(-2 / 3) * gaps(well(k_new))[0]


def recoil_mass(mass_o):
    return 1 / (1 / mass_o + 1 / (2 * MASS_SI))


mu16, mu18 = recoil_mass(MASS_O16), recoil_mass(MASS_O18)
s, A, B = physical(MASS_O16, kappa, W)
s_mu, A_mu, B_mu = physical(mu16, kappa, W)
s_pure, _, B_pure = physical(MASS_O16, 0.0, line1 / g_pure[0])
hump, ring = kappa**2 * W / 4, s * np.sqrt(kappa / 2)
found = minimize_scalar(lambda r: A * r**2 + B * r**4,
                        bounds=(0, 3 * s), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x / ring - 1) < 1e-4 and abs(-found.fun / hump - 1) < 1e-6

# Full problem in eV and angstrom; last case is oxygen-18, same potential
iso_bare = isotope_line(MASS_O18 / MASS_O16)
iso_recoil = isotope_line(mu18 / mu16)
cases = [(MASS_O16, s, A, B, line1), (mu16, s_mu, A_mu, B_mu, line1),
         (MASS_O18, s, A, B, iso_bare)]
for mass, scale, a, b, first in cases:
    sol = grid_solve(hbar2_over_m(mass) / 2, lambda X, Y:
                     a * (X**2 + Y**2) + b * (X**2 + Y**2)**2, 3.8 * scale)
    got = grid_gaps(sol, scale)
    assert abs(got[0] / first - 1) < 1e-5
    if mass != MASS_O18:
        assert np.allclose(got[1:], [line2, line3], rtol=1e-5, atol=0)

# Other shapes: pure sextic, hard disc, hump with sextic wall
g_sextic = gaps({3: 1.0})
disc = np.diff([jn_zeros(l, 1)[0]**2 for l in range(4)])
kappa6 = fit_kappa(ratio_measured, wall=3)
g6 = gaps(well(kappa6, 3))
sol = grid_solve(0.5, lambda X, Y: -kappa6 * (X**2 + Y**2)
                 + (X**2 + Y**2)**3, 3.0)
assert np.allclose(grid_gaps(sol), g6, atol=1e-4)
W6 = line1 / g6[0]
hump6 = -W6 * minimize_scalar(lambda x: -kappa6 * x**2 + x**6,
                              bounds=(0, 3), method="bounded").fun

# Rounding of the measured lines by half a unit in the last digit
rounding = []
for d1, d2 in ((0.05, -0.05), (-0.05, 0.05)):
    k = fit_kappa((LINE2_CM + d2) / (LINE1_CM + d1))
    g = gaps(well(k))
    unit = (LINE1_CM + d1) * EV_PER_CM / g[0]
    rounding.append((k**2 * unit / 4, unit * g[2]))

# Sixfold lattice term C x^6 cos(6 phi), illustrative strength
C = 0.005
sol6 = grid_solve(0.5, lambda X, Y: -kappa * (X**2 + Y**2)
                  + (X**2 + Y**2)**2 + C * ((X + 1j * Y)**6).real, 3.8)
split = abs(level_like(sol6, lambda z: (z**3).real)
            - level_like(sol6, lambda z: (z**3).imag))
_, vec3, x2 = radial(3, well(kappa))
x6 = np.linalg.matrix_power(x2, 3)[:60, :60]
split_first_order = C * (vec3[:, 0] @ x6 @ vec3[:, 0])
assert abs(split / split_first_order - 1) < 0.02
shift = np.max(np.abs(grid_gaps(sol6)[:2] - g_fit[:2]))
assert shift < 0.05 * split
modulation = C * (kappa / 2)**3 / (kappa**2 / 4)

# Thermal populations of the lowest l=0 and l=+-1 levels; radially excited
# states enter only the partition sum
states = [(l, radial(l, well(kappa))[0][:25] - E0) for l in range(31)]


def populations(T):
    weights = [(1 if l == 0 else 2) * np.exp(-W * e / (KB_EV * T))
               for l, e in states]
    total = sum(w.sum() for w in weights)
    return weights[0][0] / total, weights[1][0] / total


show("Input line l=0->1", line1)
show("Input line l=1->2", line2)
print(f"Measured ratio of the two lines: {ratio_measured:.4f}")
print(f"Oxygen-16 mass: {MASS_O16:.3f} u")
print("Pure quartic, scaled gaps 0->1, 1->2, 2->3:",
      " ".join(f"{g:.5f}" for g in g_pure))
print(f"Pure quartic ratio: {g_pure[1] / g_pure[0]:.4f}")
print(f"Pure quartic B: {B_pure:.5f} eV/angstrom^4")
show("Pure quartic prediction l=1->2", line2_pure)
print(f"Its error against the input line: "
      f"{100 * (line2_pure / line2 - 1):.1f} percent")
show("Pure quartic prediction l=2->3", line1 * g_pure[2] / g_pure[0])
print(f"Ratio at kappa={scan[0]:.0f}: {ratios[0]:.4f}; "
      f"at kappa={scan[-1]:.0f}: {ratios[-1]:.4f}")
print(f"Two-line fit kappa: {kappa:.4f}")
print("Two-line fit, scaled gaps:", " ".join(f"{g:.5f}" for g in g_fit))
print(f"Energy unit W: {W:.6f} eV; length unit s: {s:.4f} angstrom")
print(f"A: {A:.5f} eV/angstrom^2; B: {B:.5f} eV/angstrom^4")
show("Hump height", hump)
print(f"Ring radius of the minimum: {ring:.4f} angstrom")
print(f"Ground level above hump top: {W * E0:.6f} eV")
print("Rms radius for l=0,1,2:",
      " ".join(f"{s * np.sqrt(v):.4f}" for v in mean_x2), "angstrom")
show("Two-line fit prediction l=2->3", line3)
show("Rounding of inputs, l=2->3 lower", min(r[1] for r in rounding))
show("Rounding of inputs, l=2->3 upper", max(r[1] for r in rounding))
print(f"Rounding of inputs, hump height: {min(r[0] for r in rounding):.6f}"
      f" to {max(r[0] for r in rounding):.6f} eV")
show("Pure sextic prediction l=1->2", line1 * g_sextic[1] / g_sextic[0])
show("Hard disc prediction l=1->2", line1 * disc[1] / disc[0])
show("Hard disc prediction l=2->3", line1 * disc[2] / disc[0])
show("Hump with sextic wall, l=2->3", W6 * g6[2])
show("Hump with sextic wall, hump height", hump6)
print(f"Mass with two free silicon neighbours recoiling: {mu16:.3f} u")
print(f"Ring radius with that mass: {s_mu * np.sqrt(kappa / 2):.4f} angstrom")
show("Oxygen-18 line l=0->1, bare mass", iso_bare)
show("Oxygen-18 line l=0->1, recoil mass", iso_recoil)
print(f"Sixfold term C: {C:.3f} (scaled); amplitude on ring / hump: "
      f"{100 * modulation:.2f} percent")
show("Sixfold splitting of l=3", W * split)
print(f"Largest sixfold shift of first two lines: {W * shift:.2e} eV")
for T in (5, 20, 77):
    p0, p1 = populations(T)
    print(f"Lowest-level population at {T} K: l=0 {p0:.5f}, l=+-1 together {p1:.5f}")
print("verified")
```

Running it gives:

```
Input line l=0->1: 0.003633 eV = 29.30 cm-1
Input line l=1->2: 0.004687 eV = 37.80 cm-1
Measured ratio of the two lines: 1.2901
Oxygen-16 mass: 15.995 u
Pure quartic, scaled gaps 0->1, 1->2, 2->3: 1.92100 2.22619 2.46633
Pure quartic ratio: 1.1589
Pure quartic B: 0.09902 eV/angstrom^4
Pure quartic prediction l=1->2: 0.004210 eV = 33.95 cm-1
Its error against the input line: -10.2 percent
Pure quartic prediction l=2->3: 0.004664 eV = 37.62 cm-1
Ratio at kappa=-20: 1.0073; at kappa=15: 2.9954
Two-line fit kappa: 1.3826
Two-line fit, scaled gaps: 1.37883 1.77883 2.07089
Energy unit W: 0.002635 eV; length unit s: 0.3150 angstrom
A: -0.03672 eV/angstrom^2; B: 0.26777 eV/angstrom^4
Hump height: 0.001259 eV = 10.16 cm-1
Ring radius of the minimum: 0.2619 angstrom
Ground level above hump top: 0.001697 eV
Rms radius for l=0,1,2: 0.2653 0.3321 0.3776 angstrom
Two-line fit prediction l=2->3: 0.005456 eV = 44.01 cm-1
Rounding of inputs, l=2->3 lower: 0.005442 eV = 43.89 cm-1
Rounding of inputs, l=2->3 upper: 0.005470 eV = 44.12 cm-1
Rounding of inputs, hump height: 0.001201 to 0.001319 eV
Pure sextic prediction l=1->2: 0.004454 eV = 35.93 cm-1
Hard disc prediction l=1->2: 0.004773 eV = 38.50 cm-1
Hard disc prediction l=2->3: 0.005851 eV = 47.19 cm-1
Hump with sextic wall, l=2->3: 0.005541 eV = 44.69 cm-1
Hump with sextic wall, hump height: 0.000654 eV = 5.27 cm-1
Mass with two free silicon neighbours recoiling: 12.450 u
Ring radius with that mass: 0.2968 angstrom
Oxygen-18 line l=0->1, bare mass: 0.003303 eV = 26.64 cm-1
Oxygen-18 line l=0->1, recoil mass: 0.003377 eV = 27.24 cm-1
Sixfold term C: 0.005 (scaled); amplitude on ring / hump: 0.35 percent
Sixfold splitting of l=3: 0.000111 eV = 0.89 cm-1
Largest sixfold shift of first two lines: 2.76e-07 eV
Lowest-level population at 5 K: l=0 0.99956, l=+-1 together 0.00044
Lowest-level population at 20 K: l=0 0.79163, l=+-1 together 0.19237
Lowest-level population at 77 K: l=0 0.27000, l=+-1 together 0.31234
verified
```
